# Resistance of a circular transfer-length structure with disc and ring contacts: a numerical check

```python
# Result under test: resistance between a metal disc (r < a) and a metal ring
# (b < r < c) on a thin film,
#   R = Rs/(2 pi) ln(b/a) + Rsk L/(2 pi a) I0(a/L)/I1(a/L) + Rsk L/(2 pi b) F,
#   F = [K0(b/L)I1(c/L)+I0(b/L)K1(c/L)] / [K1(b/L)I1(c/L)-I1(b/L)K1(c/L)].
# Rs, Rsk: sheet resistance in the gap and under metal (ohm per square);
# rho_c: specific contact resistivity; L = sqrt(rho_c/Rsk): transfer length.
# Internal units: ohm and micrometre, so rho_c is in ohm um^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import ive, kve

PI = np.pi


def gap_term(a, b, Rs):
    return Rs / (2 * PI) * np.log(b / a)


def disc_term(a, Rsk, rho_c):
    L = np.sqrt(rho_c / Rsk)
    return Rsk * L / (2 * PI * a) * ive(0, a / L) / ive(1, a / L)


def ring_term(b, c, Rsk, rho_c):
    # exponentially scaled Bessel functions avoid overflow
    L = np.sqrt(rho_c / Rsk)
    x, y = b / L, c / L
    s = np.exp(-2 * (y - x))
    top = kve(0, x) * ive(1, y) + s * ive(0, x) * kve(1, y)
    bottom = kve(1, x) * ive(1, y) - s * ive(1, x) * kve(1, y)
    return Rsk * L / (2 * PI * b) * top / bottom


def total(a, b, c, Rs, Rsk, rho_c):
    return (gap_term(a, b, Rs) + disc_term(a, Rsk, rho_c)
            + ring_term(b, c, Rsk, rho_c))


def solve_network(links, n_free):
    """Conductor network; node n_free is held at 1 V, node n_free+1 at 0 V."""
    i, j, g = (np.concatenate(part) for part in zip(*links))
    n = n_free + 2
    A = coo_matrix((np.r_[g, g, -g, -g],
                    (np.r_[i, j, i, j], np.r_[i, j, j, i])),
                   shape=(n, n)).tocsr()
    v = np.zeros(n)
    v[n_free] = 1.0
    rhs = -(A @ v)[:n_free]
    v[:n_free] = spsolve(A[:n_free, :n_free].tocsc(), rhs)
    return 1 / (A @ v)[n_free], v


def graded_faces(a, b, c, h_min=0.02, h_max=0.08):
    """Cell faces, finest at the two contact edges."""
    faces = [0.0]
    for left, right in ((0, a), (a, b), (b, c)):
        r = np.linspace(left, right, 6001)
        distance = np.minimum(abs(r - a), abs(r - b))
        h = np.minimum(h_max, h_min + 0.05 * distance)
        s = cumulative_trapezoid(1 / h, r, initial=0)
        n = int(np.ceil(s[-1]))
        faces.extend(np.interp(np.linspace(0, s[-1], n + 1), s, r)[1:])
    return np.array(faces)


def film_network(a, b, c, Rs, Rsk, rho_c, thickness=0.0, nz=1):
    """Local Ohm's law and charge conservation in r (nz=1) or in r and z."""
    f = graded_faces(a, b, c)
    r = (f[1:] + f[:-1]) / 2
    area = PI * (f[1:]**2 - f[:-1]**2)
    sheet = np.where((r > a) & (r < b), Rs, Rsk)
    node = np.arange(r.size * nz).reshape(r.size, nz)
    radial = nz * (sheet[:-1] * (f[1:-1] - r[:-1])
                   + sheet[1:] * (r[1:] - f[1:-1])) / (2 * PI * f[1:-1])
    links = [(node[:-1].ravel(), node[1:].ravel(), np.repeat(1 / radial, nz))]
    layer = sheet * thickness * thickness / nz   # resistivity times dz
    if nz > 1:
        links.append((node[:, :-1].ravel(), node[:, 1:].ravel(),
                      np.repeat(area / layer, nz - 1)))
    m = (r < a) | (r > b)
    metal = np.where(r < a, node.size, node.size + 1)
    links.append((node[m, -1], metal[m], (area / (rho_c + layer / 2))[m]))
    R, v = solve_network(links, node.size)
    return R, v, f, r, area


def polar_links(node, faces, sheet, width):
    """Sheet conductor on a polar grid; width is the angle of one cell."""
    r = (faces[1:] + faces[:-1]) / 2
    g_r = width * faces[1:-1] / (sheet * np.diff(r))
    g_angle = np.diff(faces) / (sheet * r * width)
    n = node.shape[1]
    return [(node[:-1].ravel(), node[1:].ravel(), np.repeat(g_r, n)),
            (node[:, :-1].ravel(), node[:, 1:].ravel(),
             np.repeat(g_angle, n - 1))]


def resistive_metal(a, b, c, Rs, rho_c, R_metal, tip, h=0.5, n_angle=56):
    """Half of the structure; probes at the disc centre and on one ring side.
    tip: radius of the disc probe and half-width of the ring probe."""
    f = np.linspace(0, c, int(round(c / h)) + 1)
    r = (f[1:] + f[:-1]) / 2
    width = PI / n_angle
    film = np.arange(r.size * n_angle).reshape(r.size, n_angle)
    links = polar_links(film, f, Rs, width)
    count = film.size
    blocks = []
    for left, right in ((0, a), (b, c)):
        k = np.flatnonzero((r > left) & (r < right))
        metal = count + np.arange(k.size * n_angle).reshape(k.size, n_angle)
        count += metal.size
        links += polar_links(metal, f[k[0]:k[-1] + 2], R_metal, width)
        g = width * r[k] * h / rho_c
        links.append((film[k].ravel(), metal.ravel(), np.repeat(g, n_angle)))
        blocks.append((metal, r[k]))
    disc, r_disc = blocks[0]
    ring, r_ring = blocks[1]
    middle = (b + c) / 2
    n_tip = max(1, int(round(tip / middle / width)))
    p = disc[r_disc < tip].ravel()
    q = ring[abs(r_ring - middle) < tip, :n_tip].ravel()
    strong = 1e4                                  # siemens, ideal probe joint
    links.append((p, np.full(p.size, count), np.full(p.size, strong)))
    links.append((q, np.full(q.size, count + 1), np.full(q.size, strong)))
    return solve_network(links, count)[0] / 2     # two halves in parallel


# ---------------- example inputs (rough typical values) ----------------
a, b, c = 20.0, 30.0, 60.0        # um
Rs = 100.0                        # ohm per square, also under the metal
rho_c_cm = 1e-5                   # ohm cm^2
rho_c = rho_c_cm * 1e8            # ohm um^2
thickness = 0.2                   # um
current = 1e-3                    # A
temperature = 300.0               # K
mobility = 100.0                  # cm^2/Vs
v_sat = 1e7                       # cm/s
band_bending = 0.6                # V
eps_r = 11.7                      # silicon
kappa = 150.0                     # W/(m K), silicon substrate
R_metal = 0.1                     # ohm per square
tip = 5.0                         # um

L = np.sqrt(rho_c / Rs)
Rg, Rd = gap_term(a, b, Rs), disc_term(a, Rs, rho_c)
Rr = ring_term(b, c, Rs, rho_c)
R = Rg + Rd + Rr

# ---------------- tests of the total resistance ----------------
# tolerance: second-order grid error, (cell size / L)^2 / 8 at most
cases = [(a, b, c, Rs, Rs, rho_c),
         (2.0, 5.0, 6.0, 100.0, 250.0, 1000.0),
         (10.0, 14.0, 15.0, 100.0, 40.0, 4000.0)]
checks = []
for case in cases:
    numeric = film_network(*case)[0]
    checks.append((numeric, total(*case)))
    assert abs(numeric / total(*case) - 1) < 3e-4, (case, checks[-1])

# ---------------- separate drops and current profiles ----------------
R_num, v, f, r, area = film_network(*cases[0])
v = v[:r.size]
assert abs(R_num * (1 - np.interp(a, r, v)) / Rd - 1) < 2e-3
assert abs(R_num * np.interp(b, r, v) / Rr - 1) < 2e-3


def disc_fraction(x):
    return x * ive(1, x / L) / (a * ive(1, a / L)) * np.exp((x - a) / L)


def ring_fraction(x):             # ring much wider than L
    return x * kve(1, x / L) / (b * kve(1, b / L)) * np.exp((b - x) / L)


inside, outside = r < a, r > b
injected = np.cumsum((area * (1 - v) / rho_c)[inside]) * R_num
left_over = np.cumsum((area * v / rho_c)[outside][::-1])[::-1] * R_num
f_in = f[1:][inside]
f_out = f[:-1][outside]
assert np.max(abs(injected - disc_fraction(f_in))) < 1e-3
assert np.max(abs(left_over - ring_fraction(f_out))) < 1e-3

# ---------------- limits ----------------
ell = 1e-3                        # short transfer length, a=1, b=1.5
full = total(1.0, 1.5, 3.0, 1.0, 1.0, ell**2)
first = (np.log(1.5) + ell * (1 + 1 / 1.5)) / (2 * PI)
second = ell**2 / 2 * (1 - 1 / 1.5**2) / (2 * PI)
assert abs((full - first) / second - 1) < 5e-3
small = 0.05                      # disc much smaller than L = 1
excess = disc_term(small, 1.0, 1.0) - 1 / (PI * small**2)
assert abs(excess * 8 * PI - 1) < 1e-3

# ---------------- finite film thickness ----------------
# tolerance: edge terms of relative order thickness/L and the grid in z
shift_rz = film_network(*cases[0], thickness=thickness, nz=10)[0] - R_num
rho_eff = rho_c + Rs * thickness**2 / 3
shift_formula = total(a, b, c, Rs, Rs, rho_eff) - R
assert abs(shift_rz / shift_formula - 1) < 0.05, (shift_rz, shift_formula)

# ---------------- resistive metal ----------------
ideal = resistive_metal(a, b, c, Rs, rho_c, 1e-5, tip)
assert abs(ideal / R - 1) < 5e-3, (ideal, R)   # coarser grid, 0.5 um
shift_metal = resistive_metal(a, b, c, Rs, rho_c, R_metal, tip) - ideal

# ---------------- depletion under the metal ----------------
density = 1 / (const.e * mobility * Rs * thickness * 1e-4)      # cm^-3
eps = eps_r * const.epsilon_0
charge = const.e * density * 1e6                               # C/m^3
depletion = np.sqrt(2 * eps * band_bending / charge)           # m
bending = quad(lambda x: charge * x / eps, 0, depletion)[0]
assert abs(bending / band_bending - 1) < 1e-8
Rsk_dep = Rs * thickness / (thickness - depletion * 1e6)
shift_dep = total(a, b, c, Rs, Rsk_dep, rho_c) - R

# ---------------- approximations and operating conditions ----------------
approx1 = Rs / (2 * PI) * (np.log(b / a) + L * (1 / a + 1 / b))
approx2 = approx1 + Rs / (2 * PI) * L**2 / 2 * (1 / a**2 - 1 / b**2)
straight = Rs * (b - a + 2 * L) / (2 * PI * a)
infinite = Rs * L / (2 * PI * b) * kve(0, b / L) / kve(1, b / L)
field = current * Rs / (2 * PI * a * 1e-4)                      # V/cm
heat = current**2 * R
rise = heat / (2 * PI * kappa * a * 1e-6)

print(f"radii a, b, c: {a:.0f}, {b:.0f}, {c:.0f} um")
print(f"sheet resistance: {Rs:.0f} ohm/sq; film {thickness*1e3:.0f} nm")
print(f"contact resistivity: {rho_c_cm:.1e} ohm cm2")
print(f"transfer length L: {L:.4f} um")
print(f"a/L, b/L, c/L: {a/L:.4f}, {b/L:.4f}, {c/L:.4f}")
print(f"I0/I1 at a/L: {ive(0, a/L)/ive(1, a/L):.5f}")
print(f"K0/K1 at b/L: {kve(0, b/L)/kve(1, b/L):.5f}")
print(f"Rs/(2 pi): {Rs/(2*PI):.4f} ohm; ln(b/a): {np.log(b/a):.5f}")
print(f"gap term: {Rg:.4f} ohm")
print(f"disc term: {Rd:.4f} ohm")
print(f"ring term: {Rr:.4f} ohm")
print(f"total R: {R:.4f} ohm = {R/1e3:.6f} kohm")
print(f"finite/infinite ring term minus 1: {Rr/infinite-1:.1e}")
print(f"ring term if ring is 5 um wide: {ring_term(b,b+5,Rs,rho_c):.4f} ohm")
print(f"current fraction at r=a-L: {disc_fraction(a-L):.4f}")
print(f"current fraction at r=b+L: {ring_fraction(b+L):.4f}")
print(f"approximation to first order in L: {approx1:.4f} ohm")
print(f"approximation to second order in L: {approx2:.4f} ohm")
print(f"straight strip of width 2 pi a: {straight:.4f} ohm")
for k, (case, pair) in enumerate(zip(cases, checks), 1):
    print(f"case {k} a,b,c [um]; Rs,Rsk [ohm/sq]; rho_c [ohm um2]:",
          *(f"{x:g}" for x in case))
    print(f"case {k} network, formula: {pair[0]:.5f}, {pair[1]:.5f} ohm")
print(f"thickness shift, r-z network: {shift_rz*1e3:.3f} mohm")
print(f"thickness shift, formula: {shift_formula*1e3:.3f} mohm")
print(f"metal sheet {R_metal:.2f} ohm/sq, probe half-width {tip:.0f} um")
print(f"ideal-metal r-angle network: {ideal:.4f} ohm")
print(f"metal shift: {shift_metal:.4f} ohm = {100*shift_metal/R:.2f} %")
print(f"mobility: {mobility:.0f} cm2/Vs; density: {density:.2e} cm-3")
print(f"band bending: {band_bending:.1f} V; permittivity ratio {eps_r}")
print(f"depletion width: {depletion*1e9:.2f} nm; Rsk {Rsk_dep:.2f} ohm/sq")
print(f"depletion shift: {shift_dep:.4f} ohm = {100*shift_dep/R:.2f} %")
print(f"current: {current*1e3:.0f} mA; voltage: {current*R*1e3:.3f} mV")
print(f"voltage across disc contact edge: {current*Rd*1e3:.3f} mV")
print(f"kT/q at {temperature:.0f} K: "
      f"{const.k*temperature/const.e*1e3:.2f} mV")
print(f"largest gap field: {field:.3f} V/cm")
print(f"drift/saturation velocity: {mobility*field/v_sat:.1e}"
      f" (saturation {v_sat:.0e} cm/s)")
print(f"heat: {heat*1e6:.2f} uW; substrate {kappa:.0f} W/(m K)")
print(f"temperature rise: {rise*1e3:.3f} mK")
print("tests ok")
```

Output:

```
radii a, b, c: 20, 30, 60 um
sheet resistance: 100 ohm/sq; film 200 nm
contact resistivity: 1.0e-05 ohm cm2
transfer length L: 3.1623 um
a/L, b/L, c/L: 6.3246, 9.4868, 18.9737
I0/I1 at a/L: 1.09036
K0/K1 at b/L: 0.95107
Rs/(2 pi): 15.9155 ohm; ln(b/a): 0.40547
gap term: 6.4532 ohm
disc term: 2.7439 ohm
ring term: 1.5956 ohm
total R: 10.7926 ohm = 0.010793 kohm
finite/infinite ring term minus 1: 1.2e-08
ring term if ring is 5 um wide: 1.7427 ohm
current fraction at r=a-L: 0.3329
current fraction at r=b+L: 0.3855
approximation to first order in L: 10.6473 ohm
approximation to second order in L: 10.7578 ohm
straight strip of width 2 pi a: 12.9907 ohm
case 1 a,b,c [um]; Rs,Rsk [ohm/sq]; rho_c [ohm um2]: 20 30 60 100 100 1000
case 1 network, formula: 10.79283, 10.79260 ohm
case 2 a,b,c [um]; Rs,Rsk [ohm/sq]; rho_c [ohm um2]: 2 5 6 100 250 1000
case 2 network, formula: 135.26607, 135.25549 ohm
case 3 a,b,c [um]; Rs,Rsk [ohm/sq]; rho_c [ohm um2]: 10 14 15 100 40 4000
case 3 network, formula: 63.67313, 63.67285 ohm
thickness shift, r-z network: 2.990 mohm
thickness shift, formula: 3.016 mohm
metal sheet 0.10 ohm/sq, probe half-width 5 um
ideal-metal r-angle network: 10.8063 ohm
metal shift: 0.0969 ohm = 0.90 %
mobility: 100 cm2/Vs; density: 3.12e+19 cm-3
band bending: 0.6 V; permittivity ratio 11.7
depletion width: 4.99 nm; Rsk 102.56 ohm/sq
depletion shift: 0.0528 ohm = 0.49 %
current: 1 mA; voltage: 10.793 mV
voltage across disc contact edge: 2.744 mV
kT/q at 300 K: 25.85 mV
largest gap field: 7.958 V/cm
drift/saturation velocity: 8.0e-05 (saturation 1e+07 cm/s)
heat: 10.79 uW; substrate 150 W/(m K)
temperature rise: 0.573 mK
tests ok
```
